# Solution key: collector transit time and the cutoff of a resonant-tunnelling diode

**Question.** An InGaAs/AlAs resonant-tunnelling diode drives a slot antenna above 1 THz. Its resonant current relaxes with the quasibound lifetime $\tau$. (a) Derive the maximum oscillation frequency when the collector transit time is zero. (b) Show where that assumption enters. (c) Derive the first correction when it is dropped. (d) Evaluate the correction for the model diode below. [20 marks]

**Conventions.** Small signals vary as $e^{+i\omega t}$. The differential conductance is $G=-g$ with $g>0$. The series resistance is $R_s$, and the antenna is a lossless reactance closing the loop. The symbol $x$ stands for $\omega^2$.

## (a) Cutoff without transit time [5 marks]

The diode admittance is

$$Y=i\omega C+\frac{G}{1+i\omega\tau}.$$

The second term is the admittance of a resistance $1/G$ in series with an inductance $L=\tau/G=-\tau/g$, which is negative here. Taking the real part of $1/Y$ gives

$$\mathrm{Re}\,\frac1Y=-\frac{g}{(g+\omega^2\tau C)^2+\omega^2C^2}.$$

The imaginary part of $Y$ is $\omega C+g\omega\tau/(1+\omega^2\tau^2)>0$, so the diode is capacitive and the antenna must supply an inductive reactance. The real part sets the cutoff: $R_s+\mathrm{Re}(1/Y)=0$ becomes

$$P(x)=\tau^2C^2x^2+(C^2+2g\tau C)\,x+g^2-\frac{g}{R_s}=0. \tag{1}$$

For $x>0$ the polynomial increases, so there is one positive root if $gR_s<1$. The loop resistance is negative below it and positive above it. With

$$S=\sqrt{C^2+4g\tau C+4g\tau^2/R_s}$$

the root is

$$\omega_0^2=x_0=\frac{S-C-2g\tau}{2\tau^2C},\qquad f_0=\frac{\omega_0}{2\pi}. \tag{2}$$

For $\tau\to0$, equation (1) leaves the RC cutoff $\omega_{RC}=(g/C)\sqrt{1/(gR_s)-1}$.

## (b) Where the assumption enters [4 marks]

Let $J(z)$ be the conduction current density and $E(z)$ the field, both counted in one direction. The total current density $J(z)+i\omega\varepsilon(z)E(z)$ does not depend on $z$. Dividing it by $\varepsilon(z)$ and integrating between the conducting contacts gives, for area $A$,

$$I=i\omega CV+C\int\frac{J(z)}{\varepsilon(z)}\,dz,\qquad C=\frac{A}{\int dz/\varepsilon(z)}. \tag{3}$$

Part (a) follows if $J(z)$ equals the relaxed current density $J_w=(G/A)V/(1+i\omega\tau)$ everywhere. The integral then contributes $AJ_w$. **This step sets the transit time through the collector spacer to zero.**

## (c) First correction [6 marks]

Keep $J_w$ in the two barriers and the well, and keep its dependence on the terminal voltage $V$. In the depleted spacer of width $d$, let the electrons drift at constant speed $v$. Continuity then gives $J=J_we^{-i\omega z/v}$, with $z$ measured from the spacer entrance.

Let $p$ be the spacer's share of $\int dz/\varepsilon$, and let $\theta=\omega d/v$. Equation (3) multiplies the resonant term of $Y$ by

$$K=1-p+p\,\frac{1-e^{-i\theta}}{i\theta}. \tag{4}$$

To first order in the transit time,

$$K\approx1-i\omega\delta,\qquad \delta=\frac{p\,d}{2v}.$$

With this $K$, the condition $R_s|Y|^2+\mathrm{Re}\,Y=0$, multiplied by $1+\omega^2\tau^2$, reads

$$R_s\left[(g+x\tau C)^2+x(C+g\delta)^2\right]=g(1-x\tau\delta).$$

The delay adds $g\delta$ to $C$ on the left and reduces the available negative conductance on the right. Dropping $\delta^2$ and dividing by $R_s$,

$$P(x)+g\delta\left(2C+\frac{\tau}{R_s}\right)x=0.$$

Equation (2) gives $P'(x_0)=CS$. Linearising about $x_0$ and using $\Delta f/f_0=\Delta x/(2x_0)$,

$$\boxed{\frac{\Delta f}{f_0}=-\frac{g\delta\,(2C+\tau/R_s)}{2CS}} \tag{5}$$

The correction is negative. For $\tau\to0$ it becomes $-g\delta/C$, the first-order effect of replacing $C$ by $C+g\delta$ in the RC cutoff at fixed $g$ and $R_s$.

**Marking point.** Replacing $\tau$ by $\tau+\delta$ in (2) does not give (5). To first order in $\delta$,

$$\frac{1-i\omega\delta}{1+i\omega\tau}-\frac{1}{1+i\omega(\tau+\delta)}=\frac{\omega^2\tau\delta}{(1+i\omega\tau)^2},$$

which is nonzero when $\tau$ is finite. The replacement yields the relative shift $-\delta(g+\omega_0^2\tau C)/S$.

## (d) Size in the terahertz diode [5 marks]

The parameters in this table are assumed values of a model diode, except the AlAs dielectric constant, which is a compiled value at 300 K listed by the Ioffe Institute.

| Quantity | Value |
|---|---|
| Area $A$ | 0.2 µm² |
| Negative conductance $g$ | 10 mS |
| Series resistance $R_s$ | 10 Ω |
| Quasibound lifetime $\tau$ | 50 fs |
| Thickness of each AlAs barrier | 1 nm |
| Well width | 3 nm |
| Spacer width $d$ | 12 nm |
| Drift speed $v$ | 4 × 10⁷ cm/s |
| Static dielectric constant, AlAs | 10.06 |
| Dielectric constant, well and spacer | 13 |

The model uses these dielectric constants at the oscillation frequency as well.

**Cutoff without transit time.** Adding the layers in series gives $C=$ 1.31 fF. The quantum-well inductance is $L=$ −5.00 pH. Since $gR_s=$ 0.100 is below 1, a cutoff exists. The RC value is 3.65 THz, and the finite lifetime lowers it to $f_0=$ 2.39 THz.

**Delay.** The spacer transit time is $d/v=$ 30.0 fs. The spacer holds the share $p=$ 0.682 of the integral in (3), so $\delta=$ 10.2 fs. At $f_0$ the transit angle is $\theta=$ 0.451 rad.

**Correction.** Equation (5) gives

$$\frac{\Delta f}{f_0}=-0.0787,$$

a reduction of 7.87 percent. The corrected cutoff is 2.20 THz.

**Check on the expansion.** Solving $R_s+\mathrm{Re}(1/Y)=0$ numerically with the full factor (4) gives 2.21 THz, a reduction of 7.68 percent. The first-order reduction differs from this by less than a tenth of its own value. The replacement $\tau\to\tau+\delta$ would give, to first order, 6.70 percent and would understate the correction.

**Answer.** In this model diode, dropping the zero-transit-time assumption lowers the cutoff by 7.9 percent to first order, and the cutoff remains above 1 THz. The result holds for constant drift speed, a fixed spacer width, and a resonant current controlled by the terminal voltage.